# Bogoliubov Fermi surfaces from chiral quintet pairing in a $j=3/2$ band

Dear colleague,

A chiral $d+id$ quintet state in an inversion-symmetric $j=3/2$ band has small closed surfaces of zero-energy quasiparticles where a one-band theory gives point nodes. For your work on LuPtBi I treat a model semimetal with cubic symmetry, inversion and a $j=3/2$ band. Inversion is a premise of the model, its parameters are assumed, and the numbers below belong to the model and not to the compound.

## The model and the claim

Let $J_x,J_y,J_z$ be the spin-$3/2$ matrices in units of $\hbar$. The five matrices

$$\gamma_1=\tfrac{\{J_y,J_z\}}{\sqrt3},\quad \gamma_2=\tfrac{\{J_x,J_z\}}{\sqrt3},\quad \gamma_3=\tfrac{\{J_x,J_y\}}{\sqrt3},\quad \gamma_4=\tfrac{J_x^2-J_y^2}{\sqrt3},\quad \gamma_5=J_z^2-\tfrac54$$

are Hermitian, square to one and anticommute with each other. Time reversal is $U_TK$, where $K$ is complex conjugation and $U_T=e^{i\pi J_y}$ is real, orthogonal and antisymmetric. Since the $\gamma_j$ are quadratic in $J$, they are even under time reversal: $U_T\gamma_j^TU_T^\dagger=\gamma_j$.

The normal state and the gap matrix are

$$H_0=e_0+\mathbf e\cdot\boldsymbol\gamma,\qquad \Delta=(n_0+\mathbf n\cdot\boldsymbol\gamma)\,U_T .$$

Here $e_0,\mathbf e$ are real and even in $\mathbf k$, $e_0$ includes minus the chemical potential, and $n_0,\mathbf n$ are complex and even in $\mathbf k$. The bands $e_0\pm|\mathbf e|$ are each doubly degenerate.

In the basis $(c_{\mathbf k},c^\dagger_{-\mathbf k})$ the lower right block of the Bogoliubov–de Gennes matrix is $-H_0^T(-\mathbf k)$. The unitary matrix $\mathrm{diag}(1,U_T)$ turns it into $-H_0(\mathbf k)$ and removes $U_T$ from the gap:

$$H=\begin{pmatrix}H_0&D\\ D^\dagger&-H_0\end{pmatrix},\qquad D=n_0+\mathbf n\cdot\boldsymbol\gamma. \tag{1}$$

For six-component quantities I use the product without complex conjugation,

$$\langle a,b\rangle=a_0b_0-\mathbf a\cdot\mathbf b .$$

The claim is $\det H=P^2$ with

$$P=\langle e,e\rangle^2+4|\langle e,n\rangle|^2+|\langle n,n\rangle|^2-2\langle e,e\rangle\langle n,n^*\rangle. \tag{2}$$

**Why $P$ has a meaningful sign.** Let $\tau_i$ be Pauli matrices in particle-hole space and $W=\tau_2\otimes U_T$. This $W$ is symmetric and unitary, with $\det W=1$. From $\tau_2\tau_i^T=-\tau_i\tau_2$ and $U_T\gamma_j^T=\gamma_jU_T$ follows $WH^T=-HW$. So $HW$ is antisymmetric and has a Pfaffian, with $\mathrm{Pf}(HW)^2=\det H$. The same relation pairs the levels as $\pm E_1,\dots,\pm E_4$. Hence $\det H=E_1^2E_2^2E_3^2E_4^2\ge0$, and the Pfaffian is real. Its overall sign is a convention, which I fix by $P=e_0^4$ when $e_0$ alone is nonzero.

If $P$ is negative at one wavevector and positive at another, each continuous path between them meets a zero of $P$, which is a zero-energy state. The zeros therefore form a surface that separates the two regions. A perturbation that keeps $WH^T=-HW$ changes $P$ continuously and keeps it real. The surface survives as long as both signs remain. This is the $\mathbb Z_2$ protection.

**Where a one-band theory puts nodes.** The projector on the band $e_0+s|\mathbf e|$, $s=\pm1$, is $\Pi_s=\frac12(1+s\,\mathbf e\cdot\boldsymbol\gamma/|\mathbf e|)$. It gives $\Pi_s\gamma_j\Pi_s=s(e_j/|\mathbf e|)\Pi_s$. For quintet pairing, $n_0=0$, the gap within the band is thus $s\,\mathbf e\cdot\mathbf n/|\mathbf e|$. The would-be nodes lie where the band crosses zero and $\mathbf e\cdot\mathbf n=0$.

## First derivation: eliminate the holes

The method is a block determinant followed by Clifford algebra.

**Step 1: notation.** Let one letter stand for a six-vector and for its matrix, $a=a_0+\mathbf a\cdot\boldsymbol\gamma$, and let $\bar a=a_0-\mathbf a\cdot\boldsymbol\gamma$. Anticommutation of the $\gamma_j$ gives

$$a\bar b+b\bar a=\bar ab+\bar ba=2\langle a,b\rangle. \tag{3}$$

In particular $e\bar e=\langle e,e\rangle$, so $H_0^{-1}=\bar e/\langle e,e\rangle$ for $\langle e,e\rangle\ne0$. The doubled bands give $\det H_0=(e_0^2-\mathbf e^2)^2=\langle e,e\rangle^2$.

**Step 2: block determinant.** Eliminating one block of (1) gives

$$\det H=\det H_0\,\det\!\left(-H_0-D^\dagger H_0^{-1}D\right)=\frac{\det X}{\langle e,e\rangle^2},\qquad X=\langle e,e\rangle e+D^\dagger\bar e D. \tag{4}$$

The minus sign drops out because the blocks are $4\times4$.

**Step 3: split $X$.** Write $n=a+ib$ with real six-vectors $a,b$. Then

$$D^\dagger\bar eD=a\bar ea+b\bar eb+i(a\bar eb-b\bar ea).$$

By (3), $a\bar ea=2\langle e,a\rangle a-\langle a,a\rangle e$, and likewise for $b$. So $X=m+2iT$ with

$$m=(\langle e,e\rangle-\langle a,a\rangle-\langle b,b\rangle)\,e+2\langle e,a\rangle a+2\langle e,b\rangle b,\qquad T=\tfrac12(a\bar eb-b\bar ea).$$

The term $2iT$ vanishes when $n$ is a real vector times a phase, because $a$ and $b$ are then parallel.

**Step 4: a product that is a number.** $T$ is linear in $a,e,b$ and vanishes when two of them coincide, so it is alternating. If the three are linearly dependent, $T=0$. Otherwise choose a basis $u_1,u_2,u_3$ of their real span that is orthogonal under $\langle\cdot,\cdot\rangle$. Then $T=\delta\,u_1\bar u_2u_3$, where $\delta$ is the determinant of the basis change. Define $\bar T=\delta\,\bar u_1u_2\bar u_3$. Moving factors with (3) gives

$$u_i\bar T=T\bar u_i,\qquad T\bar T=-\delta^2\langle u_1,u_1\rangle\langle u_2,u_2\rangle\langle u_3,u_3\rangle=-\Gamma,$$

where $\Gamma$ is the Gram determinant of $e,a,b$. Since $m$ lies in the span, $m\bar T=T\bar m$, and the cross terms cancel in

$$(m+2iT)(\bar m-2i\bar T)=\langle m,m\rangle+4T\bar T=\langle m,m\rangle-4\Gamma\equiv N. \tag{5}$$

**Step 5: both factors have the same determinant.** The map $Y\mapsto U_TY^TU_T^\dagger$ keeps each $\gamma_j$ and reverses products, so it sends $m+2iT$ to $m-2iT$. The vectors $\mathbf e,\mathbf a,\mathbf b$ span at most three of five dimensions, so there is a unit vector $\mathbf c$ orthogonal to all of them. Conjugation with $\mathbf c\cdot\boldsymbol\gamma$ sends $m-2iT$ to $\bar m-2i\bar T$. Both maps preserve determinants, and (5) yields $(\det X)^2=N^4$. As polynomials, $\det X=\pm N^2$ with one fixed sign. At $a=b=0$ both sides equal $\langle e,e\rangle^6$ for the upper sign, so $\det X=N^2$.

**Step 6: evaluate $N$.** Abbreviate $E=\langle e,e\rangle$, $A=\langle a,a\rangle$, $B=\langle b,b\rangle$, $p=\langle e,a\rangle$, $q=\langle e,b\rangle$, $r=\langle a,b\rangle$ and $L=E-A-B$. Then

$$\langle m,m\rangle=L^2E+4p^2A+4q^2B+4L(p^2+q^2)+8pqr,$$
$$\Gamma=EAB+2pqr-Er^2-Aq^2-Bp^2.$$

In $N$ the terms $8pqr$ cancel. The factors of $p^2+q^2$ add up to $4(A+B+L)=4E$. Therefore

$$N=E\left[L^2-4AB+4r^2+4(p^2+q^2)\right].$$

Expanding $L^2$ turns the bracket into $E^2+4(p^2+q^2)+(A-B)^2+4r^2-2E(A+B)$. With $|\langle e,n\rangle|^2=p^2+q^2$, $\langle n,n\rangle=A-B+2ir$ and $\langle n,n^*\rangle=A+B$, this is $P$ of (2). Equation (4) gives $\det H=N^2/E^2=P^2$. Both ends are polynomials, so the result holds at $E=0$ too.

**Step 7: the negative region.** For quintet pairing set $x=e_0^2-\mathbf e^2$. Equation (2) becomes

$$P=(x+|\mathbf n|^2)^2-|\mathbf n|^4+|\mathbf n\cdot\mathbf n|^2+4|\mathbf e\cdot\mathbf n|^2. \tag{6}$$

If $\mathbf n$ is a real vector times a phase, $|\mathbf n\cdot\mathbf n|=|\mathbf n|^2$ and $P\ge0$. A chiral state with $\mathbf n\cdot\mathbf n=0$ has, where $\mathbf e\cdot\mathbf n=0$,

$$P=x\,(x+2|\mathbf n|^2)<0\quad\Longleftrightarrow\quad-2|\mathbf n|^2<e_0^2-\mathbf e^2<0. \tag{7}$$

**Step 8: the width.** Take the band $\xi=e_0-|\mathbf e|$ near its zero, so that $x=\xi(\xi+2|\mathbf e|)$. At fixed $|\mathbf e|>\sqrt2|\mathbf n|$ the interval (7) runs from $\xi=-|\mathbf e|+\sqrt{\mathbf e^2-2|\mathbf n|^2}$ to $\xi=0$. To leading order in $|\mathbf n|/|\mathbf e|$ its width is

$$w=\frac{|\mathbf n|^2}{|\mathbf e|}. \tag{8}$$

This is a width in normal-state band energy. For the other band, $\xi=e_0+|\mathbf e|$, the interval lies at $0<\xi<w$ to the same order.

## Second derivation: symmetry and explicit levels

This route inverts no matrix. It fixes $P$ by its symmetries and then finds the surfaces from energy levels.

**Step 1: a symmetric form of $H$.** Equation (1) reads

$$H=\sum_{i=1}^3\tau_i\,(s_i+\mathbf v_i\cdot\boldsymbol\gamma),$$

with $(s_1,\mathbf v_1)=\mathrm{Re}\,n$, $(s_2,\mathbf v_2)=-\mathrm{Im}\,n$ and $(s_3,\mathbf v_3)=e$. The Pfaffian is a polynomial of degree four in these 18 real numbers.

**Step 2: invariance.** A unitary rotation of the $\tau_i$ rotates the index $i$. A unitary spin rotation generated by the products $\gamma_j\gamma_k$ rotates the vectors $\mathbf v_i$ in five dimensions. Neither changes $\det H=P^2$, so each can change $P$ by a sign at most. Both groups are connected to the identity, hence the sign is plus.

Invariants of three vectors under five-dimensional rotations are polynomials in $g_{ij}=\mathbf v_i\cdot\mathbf v_j$, because a determinant would need five vectors. At degree four the rotation of the index $i$ then leaves five terms:

$$P=c_1(s\cdot s)^2+c_2(s\cdot s)\,\mathrm{tr}\,g+c_3\,s\cdot g\,s+c_4(\mathrm{tr}\,g)^2+c_5\,\mathrm{tr}\,g^2 .$$

**Step 3: three solvable cases.** Let $s,u,v$ now be single numbers.

| Matrix $H$ | Levels, each repeated | $P$ | Consequence |
|---|---|---|---|
| $\tau_3(s+v\gamma_1)$ | $\pm s\pm v$, twice | $(s^2-v^2)^2$ | $c_1=1$, $c_2+c_3=-2$, $c_4+c_5=1$ |
| $\tau_3s+\tau_1v\gamma_1$ | $\pm\sqrt{s^2+v^2}$, four times | $(s^2+v^2)^2$ | $c_2=2$ |
| $\tau_1u\gamma_1+\tau_3v\gamma_2$ | $\pm u\pm v$, twice | $(u^2-v^2)^2$ | $c_4=-1$ |

In the second row the two terms anticommute, and in the third they commute. The sign of $P$ follows in the first two rows from the convention at $v=0$, and in the third from the first row at $s=0$. So $c_3=-4$ and $c_5=2$.

With $G_{ij}=s_is_j-g_{ij}$ the five terms combine into

$$P=2\,\mathrm{tr}\,G^2-(\mathrm{tr}\,G)^2=\sum_iG_{ii}^2+\sum_{i<j}\left(4G_{ij}^2-2G_{ii}G_{jj}\right).$$

Here $G_{33}=\langle e,e\rangle$, while $G_{13}^2+G_{23}^2=|\langle e,n\rangle|^2$, $(G_{11}-G_{22})^2+4G_{12}^2=|\langle n,n\rangle|^2$ and $G_{11}+G_{22}=\langle n,n^*\rangle$. Inserting these gives (2).

**Step 4: levels on a nodal line.** Let $n_0=0$, $\mathbf n\cdot\mathbf n=0$ and $\mathbf e\cdot\mathbf n=0$. The real and imaginary parts of $\mathbf n$ are then orthogonal, both have length $\Delta_0=|\mathbf n|/\sqrt2$, and both are orthogonal to $\mathbf e$. A five-dimensional rotation brings $H$ to

$$H=e_0\tau_3+|\mathbf e|\,Q_1+\Delta_0(Q_2+Q_3),\qquad Q_1=\tau_3\gamma_1,\ Q_2=\tau_1\gamma_2,\ Q_3=-\tau_2\gamma_3 .$$

The $Q_i$ commute with each other and square to one. Both $Q_1$ and $\kappa=Q_2Q_3$ commute with $\tau_3$ and hence with $H$. Since $Q_3=Q_2\kappa$, the pairing term is $\Delta_0Q_2(1+\kappa)$.

- For $\kappa=-1$ the pairing drops out. The levels are $\pm e_0\pm|\mathbf e|$.
- For $\kappa=+1$ the pairing term is $2\Delta_0Q_2$, which anticommutes with $\tau_3$. The levels are $\pm\sqrt{e_0^2+2|\mathbf n|^2}\pm|\mathbf e|$.

All sign combinations occur once, which accounts for the eight levels.

**Step 5: count the crossings.** One pair of levels crosses zero at $e_0^2=\mathbf e^2$, and another pair at $e_0^2=\mathbf e^2-2|\mathbf n|^2$. Following one member of each pair, the product of the four levels is, up to the fixed convention,

$$P=(e_0^2-\mathbf e^2)(e_0^2+2|\mathbf n|^2-\mathbf e^2).$$

Between the crossings one factor has changed sign and the other has not, so $P<0$ there. This is (7). The continuity of $P$ extends the negative region to a neighbourhood of the line.

**Step 6: the width from the levels.** At the normal-state crossing $e_0=|\mathbf e|$ the state with $\kappa=-1$ sits at zero energy. The lowest positive level with $\kappa=+1$ sits at $\sqrt{\mathbf e^2+2|\mathbf n|^2}-|\mathbf e|$, which is $|\mathbf n|^2/|\mathbf e|$ to leading order. The pairing thus splits the doubly degenerate band. Near this point the two levels are $\xi$ and $\xi+w$ to the same order, and their zeros are separated by $w$ as in (8).

## The $E_g$ state in the model semimetal

Take $e_0=\alpha k^2+\mu_h$ and $\mathbf e=\beta k^2\,\mathbf d$, where $\beta>\alpha>0$ and $\mu_h>0$ is minus the chemical potential. For $\mathbf k/k=(x_1,x_2,x_3)$ the unit vector $\mathbf d$ is

$$\mathbf d=\left(\sqrt3x_2x_3,\ \sqrt3x_1x_3,\ \sqrt3x_1x_2,\ \tfrac{\sqrt3}2(x_1^2-x_2^2),\ \tfrac12(3x_3^2-1)\right).$$

The $E_g$ state with components $(1,i)$ is $\mathbf n=\Delta_0(0,0,0,i,1)$. It satisfies $\mathbf n\cdot\mathbf n=0$ and $|\mathbf n|^2=2\Delta_0^2$. Its overlap with the band is

$$|\mathbf e\cdot\mathbf n|=|\mathbf e|\,\Delta_0\sqrt{d_4^2+d_5^2},$$

which vanishes when $x_1^2=x_2^2=x_3^2$. These are the eight $\langle111\rangle$ directions.

At a small angle $\theta$ from such a direction, $d_4^2+d_5^2=2\theta^2$ to leading order. With $x\simeq2|\mathbf e|\xi$, the condition $P=0$ from (6) becomes

$$\left(\xi+\frac w2\right)^2+|\mathbf n|^2\theta^2=\left(\frac w2\right)^2,\qquad \theta_{\max}=\frac{|\mathbf n|}{2|\mathbf e|}. \tag{9}$$

Each would-be node has become a closed pocket, with band energies from $-w$ to $0$.

For numbers I assume $\alpha=$ 5 eV Å$^2$, $\beta=$ 15 eV Å$^2$, $\mu_h=$ 20 meV and $\Delta_0=$ 0.3 meV. The results for the model are:

| Quantity | Formula | Value |
|---|---|---|
| Fermi wavevector | $k_F=\sqrt{\mu_h/(\beta-\alpha)}$ | 0.447 nm$^{-1}$ |
| Band splitting parameter at $k_F$ | $\lvert\mathbf e\rvert=\beta k_F^2$ | 30 meV |
| Energy width | $w=2\Delta_0^2/\lvert\mathbf e\rvert$ | 0.00600 meV |
| Width as a temperature | $w/k_B$ | 0.0696 K |
| Half-angle of a pocket | $\theta_{\max}=\Delta_0/(\sqrt2\lvert\mathbf e\rvert)$ | 0.405° |
| Thickness along $\langle111\rangle$ | $\delta k=w/[2(\beta-\alpha)k_F]$ | 6.71 × 10⁻⁵ nm$^{-1}$ |

Doubling $\Delta_0$ at fixed band parameters multiplies $w$ and $\delta k$ by four and $\theta_{\max}$ by two.

## What each route assumes

**Both routes** assume a quadratic mean-field Hamiltonian, one $j=3/2$ multiplet, a normal state with inversion and time-reversal symmetry, and even-parity pairing. Formula (2) needs no smallness of the gap. The interval (7) adds $n_0=0$, $\mathbf n\cdot\mathbf n=0$ and $\mathbf e\cdot\mathbf n=0$. The width (8) and the pocket shape (9) add $|\mathbf n|\ll|\mathbf e|$.

**The first route** assumes $\langle e,e\rangle\ne0$ while the block is eliminated, and removes this condition at the end because both sides are polynomials. It uses the fact that three vectors leave a free direction in five dimensions. It does not use the rotation of the $\tau_i$ among themselves.

**The second route** assumes the existence of the Pfaffian from the start, together with the theorem on polynomial invariants of vectors under rotations. Its level scheme needs the nodal conditions, and it reaches the surroundings of the nodal line through the continuity of $P$.